# Why donor-acceptor luminescence shifts to the red after a pulse: a numerical check

```python
# Donor-acceptor pair luminescence after a short saturating pulse.
# Result under test: with pair rate W(r) = W0 exp(-2r/a) and photon energy
# E(r) = E_inf + C/r, the dominant separation r = a x/2 at delay t obeys
#     W0 t exp(-x) = 1 - n/x,   x > n,
# n = 2 for emission per unit separation, n = 4 per unit photon energy.
# Hence r -> (a/2) ln(W0 t) at late times and the spectral peak moves to the red,
# fastest (per decade of time) when x = 3 + sqrt(5).
# a: donor decay length, W0: rate prefactor, C = e^2/(4 pi eps0 eps_r),
# Q(t): fraction of acceptors still holding their hole.
# Lengths are in nm, energies in eV, times in s unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, cumulative_trapezoid
from scipy.optimize import brentq

# ---------- rough values for N-Al pairs in 3C-SiC, and model choices ----------
gap, E_donor, E_acceptor = 2.39, 0.055, 0.26
eps_r, m_long, m_trans, m_hole = 9.7, 0.68, 0.25, 0.6
lattice_const = 0.436
W0 = 1.0e6
N_donor_cm3, N_acceptor_cm3 = 1.0e17, 1.0e16
temperature = 10.0
capture_cm2 = 1.0e-12
delays = [1e-5, 1e-4, 1e-3, 1e-2, 1e-1]

C = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e9
m_dos = (m_long * m_trans**2) ** (1 / 3)


def decay_length(mass, binding):
    return sc.hbar / np.sqrt(2 * mass * sc.m_e * binding * sc.e) * 1e9


a = decay_length(m_dos, E_donor)
a_hole = decay_length(m_hole, E_acceptor)
E_inf = gap - E_donor - E_acceptor
N_donor = N_donor_cm3 * 1e-21
N_acceptor = N_acceptor_cm3 * 1e-21


def peak_x(L, n):
    """Root of exp(L - x) = 1 - n/x, with L = ln(W0 t)."""
    return brentq(lambda x: np.exp(L - x) - 1 + n / x,
                  n, n + 10 + max(L, 0.0), xtol=1e-12, rtol=1e-14)


def growth(x, n):
    """Derived slope dx/dL."""
    return 1 / (1 + n / (x * (x - n)))


# ---------- test: overlap of two 1s envelopes gives the exponential rate at large r ----------
def overlap(r, al, be):
    D = be**2 - al**2
    return 8 * (al * be) ** 1.5 / D**2 * (
        be * np.exp(-al * r) * (1 - 4 * al / (D * r))
        + al * np.exp(-be * r) * (1 + 4 * be / (D * r)))


def overlap_by_quadrature(r, al, be):
    h = r / 2   # spheroidal coordinates: distances h(xi+eta) and h(xi-eta)

    def f(eta, xi):
        return (xi**2 - eta**2) * np.exp(-al * h * (xi + eta)
                                         - be * h * (xi - eta))
    top = 1 + 40 / (h * (al + be))
    val = dblquad(f, 1, top, -1, 1, epsabs=1e-13, epsrel=1e-9)[0]
    return 2 * (al * be) ** 1.5 * h**3 * val


alpha, beta = 1 / a, 1 / a_hole
for r in (2.0, 5.0):
    assert abs(overlap_by_quadrature(r, alpha, beta)
               / overlap(r, alpha, beta) - 1) < 1e-6
far = 400 * a
slope = np.log(overlap(far + a, alpha, beta) / overlap(far, alpha, beta))
assert abs(2 * slope + 2) < 1e-4

# ---------- test: competition among random donors leaves an r-independent Q ----------
# Units a = 1, W0 = 1; every donor competes for the hole of its acceptor.
rng = np.random.default_rng(7)
density, t_test, R, acceptors = 0.01, 100.0, 8.0, 60000
counts = rng.poisson(density * 4 * np.pi * R**3 / 3, acceptors)
owner = np.repeat(np.arange(acceptors), counts)
dist = R * rng.random(owner.size) ** (1 / 3)
rate = np.exp(-2 * dist)
total_rate = np.bincount(owner, weights=rate, minlength=acceptors)
emission = rate * np.exp(-total_rate[owner] * t_test)
Q_test = np.exp(-4 * np.pi * density * quad(
    lambda s: s**2 * -np.expm1(-t_test * np.exp(-2 * s)), 0, 20, limit=200)[0])
edges = np.arange(1.5, 6.01, 0.5)
for lo, hi in zip(edges[:-1], edges[1:]):
    w = emission[(dist >= lo) & (dist < hi)]
    sampled, error = w.sum() / acceptors, np.sqrt((w**2).sum()) / acceptors
    derived = Q_test * 4 * np.pi * density * quad(
        lambda s: s**2 * np.exp(-2 * s - t_test * np.exp(-2 * s)), lo, hi)[0]
    assert error < 0.04 * derived          # the sample is able to discriminate
    assert abs(sampled - derived) < 5 * error
assert Q_test < 0.8                        # competition is strong in this test

# ---------- test: one maximum only, at early and late times ----------
xs = np.linspace(0.05, 60, 60001)
for n in (2, 4):
    for L in (-8.0, 0.0, 3.0, 10.0, 25.0):
        log_emission = n * np.log(xs) - xs - np.exp(L - xs)
        signs = np.sign(np.diff(log_emission))
        assert np.count_nonzero(np.diff(signs)) == 1
        assert abs(xs[np.argmax(log_emission)] - peak_x(L, n)) < 2e-3
    # slope of the root and its late-time expansion
    for L in (0.0, 5.0, 12.0):
        fd = (peak_x(L + 1e-4, n) - peak_x(L - 1e-4, n)) / 2e-4
        assert abs(fd - growth(peak_x(L, n), n)) < 1e-6
    L = 400.0
    rest = (peak_x(L, n) - L - n / L - n**2 / (2 * L**2)) * L**3
    assert abs(rest - (n**3 / 3 - n**2)) < 0.3   # remainder is of order L^-3
    assert abs(peak_x(-30.0, n) - n) < 1e-9      # early-time plateau

# ---------- test: the red shift per decade rises, peaks, then falls ----------
x_turn = 3 + np.sqrt(5)
L_turn = x_turn + np.log(1 - 4 / x_turn)
L_scan = np.arange(0.0, 14.0, 0.005)
x_scan = np.array([peak_x(L, 4) for L in L_scan])
speed = -(1 / x_scan[2:] - 1 / x_scan[:-2]) / 0.01   # from peak positions only
L_centre = L_scan[1:-1]
assert abs(x_scan[1:-1][np.argmax(speed)] - x_turn) < 0.01
assert np.all(np.diff(speed[L_centre < L_turn - 0.05]) > 0)
assert np.all(np.diff(speed[L_centre > L_turn + 0.05]) < 0)

# ---------- spectra by sorting emission into equal energy bins ----------
r_dense = np.linspace(1e-4, 80, 800001)
bin_width = 2e-5
E_edges = np.arange(2e-3, 0.15, bin_width)
E_mid = 0.5 * (E_edges[1:] + E_edges[:-1])


def binned_spectrum(t):
    W = W0 * np.exp(-2 * r_dense / a)
    inside = cumulative_trapezoid(r_dense**2 * W * np.exp(-W * t),
                                  r_dense, initial=0)
    return -np.diff(np.interp(C / E_edges, r_dense, inside)) / bin_width


def survival(t):
    W = W0 * np.exp(-2 * r_dense / a)
    lost = cumulative_trapezoid(r_dense**2 * -np.expm1(-W * t), r_dense)[-1]
    return np.exp(-4 * np.pi * N_donor * lost)


rows = []
for t in delays:
    L = np.log(W0 * t)
    x2, x4 = peak_x(L, 2), peak_x(L, 4)
    coulomb = 2 * C / (a * x4)
    spec = binned_spectrum(t)
    assert abs(E_mid[np.argmax(spec)] - coulomb) < 5e-5
    above = E_mid[spec > spec.max() / 2]
    width = above[-1] - above[0]
    per_decade = -np.log(10) * (2 * C / a) * (x4 - 4) / (x4 * (x4 - 2)**2)
    d = 1e-4
    fd = (2 * C / a) * (1 / peak_x(L + d * np.log(10), 4)
                        - 1 / peak_x(L - d * np.log(10), 4)) / (2 * d)
    assert abs(fd / per_decade - 1) < 1e-5
    rows.append(dict(t=t, L=L, x=x4, r2=a * x2 / 2, r4=a * x4 / 2,
                     lead=a * L / 2, coul=coulomb, E=E_inf + coulomb,
                     width=width, slope=per_decade, Q=survival(t),
                     Wt=W0 * t * np.exp(-x4)))
for early, late in zip(rows[:-1], rows[1:]):
    assert late["r4"] > early["r4"] and late["E"] < early["E"]
    if early["L"] > L_turn:
        assert abs(late["slope"]) < abs(early["slope"])


def wavelength(E):
    return sc.h * sc.c / (E * sc.e) * 1e9


# ---------- neglected: anisotropic valleys ----------
# Valley rates are added; interference between valley amplitudes, possible in
# the no-phonon line, is left out.
# Tail of a valley state: exp(-s), s = sqrt(2 E sum m_i x_i^2)/hbar.
# Check with hbar = 1 that exp(-s)/s solves the force-free equation.
masses = np.array([0.25, 0.25, 0.68])
point, energy, h = np.array([2.0, 1.0, 1.5]), 0.9, 1e-3


def tail(p):
    s = np.sqrt(2 * energy * np.sum(masses * p**2))
    return np.exp(-s) / s


kinetic = sum((tail(point + h * u) - 2 * tail(point) + tail(point - h * u))
              / h**2 / (2 * m) for u, m in zip(np.eye(3), masses))
assert abs(kinetic / (energy * tail(point)) - 1) < 1e-4

nodes, weights = np.polynomial.legendre.leggauss(12)
cos_t, phi = np.meshgrid((nodes + 1) / 2, (nodes + 1) * np.pi / 4)
ang_w = np.outer(weights, weights).ravel() / 4
sin_t = np.sqrt(1 - cos_t**2)
direction = np.array([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t])
direction = direction.reshape(3, -1)
kappas = [1 / decay_length(m_trans + (m_long - m_trans) * direction[v]**2,
                           E_donor) for v in range(3)]
r_grid = np.linspace(0.5, 20, 5001)
W_aniso = W0 * sum(np.exp(-2 * np.outer(r_grid, k)) for k in kappas) / 3


def aniso_peak(t):
    mean = (W_aniso * np.exp(-W_aniso * t)) @ ang_w
    return C / r_grid[np.argmax(r_grid**4 * mean)]


# ---------- neglected: finite hole radius (same asymptotic W0) ----------
leading = 8 * (alpha * beta)**1.5 * beta / (beta**2 - alpha**2)**2
W_hole = W0 * (overlap(r_grid, alpha, beta) / leading)**2


def hole_peak(t):
    return C / r_grid[np.argmax(r_grid**4 * W_hole * np.exp(-W_hole * t))]


mid, last = rows[2], rows[-1]

# ---------- neglected: fields, van der Waals, lattice, thermal release ----------
# The field scale below takes the ionized centres as independent charges.
# Recombination leaves them in close donor-acceptor pairs, whose fields largely
# cancel, so the actual random field is much weaker.
charged = 2 * N_acceptor * (1 - last["Q"])
field = 2 * np.pi * (4 / 15)**(2 / 3) * C * charged**(2 / 3)
field_energy = field * last["r4"]
london = (1.5 * (4.5 * a**3) * (4.5 * a_hole**3) / mid["r4"]**6
          * E_donor * E_acceptor / (E_donor + E_acceptor))
reach = 2 * (int(4 * 1.03 * mid["r4"] / lattice_const / 2) + 2)
ax = np.arange(-reach, reach + 1, 2)
i, j, k = np.meshgrid(ax, ax, ax)
fcc = (i + j + k) % 4 == 0
r2 = np.unique((i[fcc] + 1)**2 + (j[fcc] + 1)**2 + (k[fcc] + 1)**2)
shells = np.sqrt(r2) * lattice_const / 4
near = shells[np.abs(shells / mid["r4"] - 1) < 0.02]
line_spacing = (C / near[0] - C / near[-1]) / (near.size - 1)


def log_release(T):
    mass = m_dos * sc.m_e
    speed = np.sqrt(8 * sc.k * T / (np.pi * mass))
    states = 6 * (2 * np.pi * mass * sc.k * T / sc.h**2)**1.5
    return (np.log(capture_cm2 * 1e-4 * speed * states)
            - E_donor * sc.e / (sc.k * T))


T_limit = brentq(lambda T: log_release(T) + np.log(last["t"]), 5, 100)
assert T_limit > temperature

# ---------- output ----------
print(f"Gap, E_D, E_A (rough): {gap}, {E_donor}, {E_acceptor} eV")
print(f"Relative permittivity (rough): {eps_r}")
print(f"Masses long., trans., hole (rough): {m_long}, {m_trans}, {m_hole} m_e")
print(f"Density-of-states mass per valley: {m_dos:.3f} m_e")
print(f"Lattice constant (rough): {lattice_const} nm")
print(f"Rate prefactor W0 (chosen): {W0:.1e} 1/s")
print(f"Donors, acceptors (chosen): {N_donor_cm3:.0e}, {N_acceptor_cm3:.0e} cm^-3")
print(f"Temperature: {temperature:.0f} K")
print(f"Donor decay length a: {a:.3f} nm")
print(f"Hole decay length: {a_hole:.3f} nm")
print(f"Coulomb constant C: {C:.4f} eV nm")
print(f"Energy scale 2C/a: {2e3 * C / a:.1f} meV")
print(f"Distant-pair limit E_inf: {E_inf:.4f} eV = {wavelength(E_inf):.2f} nm")
print(f"Early-time plateau of spectral peak, r = 2a: {2 * a:.2f} nm")
print("t(ms)  ln(W0t)  x(n=4)  r(n=2)nm  r(n=4)nm  (a/2)ln(W0t)nm")
for q in rows:
    print(f"{q['t']*1e3:6g} {q['L']:7.3f} {q['x']:7.3f} {q['r2']:8.3f}"
          f" {q['r4']:8.3f} {q['lead']:8.3f}")
print("t(ms)  C/r(meV)  E_peak(eV)  wavelength(nm)  W*t at peak")
for q in rows:
    print(f"{q['t']*1e3:6g} {q['coul']*1e3:7.2f} {q['E']:9.5f}"
          f" {wavelength(q['E']):8.2f} {q['Wt']:7.3f}")
print("t(ms)  shift(meV/decade)  FWHM(meV)  dx/dln(t)  Q(t)")
for q in rows:
    print(f"{q['t']*1e3:6g} {q['slope']*1e3:8.2f} {q['width']*1e3:8.2f}"
          f" {growth(q['x'], 4):7.3f} {q['Q']:7.3f}")
print(f"Fastest shift per decade: x = {x_turn:.3f}, W0*t = {np.exp(L_turn):.1f},"
      f" t = {np.exp(L_turn) / W0 * 1e3:.4f} ms")
L = mid["L"]
print(f"Expansion L+4/L+8/L^2 at 1 ms: x = {L + 4/L + 8/L**2:.3f}")
print(f"Red shift 0.01 to 100 ms: {(rows[0]['E']-last['E'])*1e3:.2f} meV"
      f" = {wavelength(last['E'])-wavelength(rows[0]['E']):.2f} nm")
print("Neglected effects:")
print("Peak change at 1 ms, anisotropic valleys:"
      f" {(aniso_peak(1e-3)-mid['coul'])*1e3:.2f} meV")
print("Peak change at 1 ms, finite hole radius:"
      f" {(hole_peak(1e-3)-mid['coul'])*1e3:.2f} meV")
print(f"Red shift 0.1 to 10 ms, model: {(rows[1]['E']-rows[3]['E'])*1e3:.2f} meV")
print("  with anisotropic valleys:"
      f" {(aniso_peak(1e-4)-aniso_peak(1e-2))*1e3:.2f} meV")
print("  with finite hole radius:"
      f" {(hole_peak(1e-4)-hole_peak(1e-2))*1e3:.2f} meV")
print(f"Holtsmark field scale times r at 100 ms, if charges were independent: {field_energy*1e3:.2f} meV")
print(f"Van der Waals energy at 1 ms peak (rough): {london*1e3:.3f} meV")
print(f"Mean spacing of lattice pair lines at 1 ms peak: {line_spacing*1e3:.3f} meV")
print(f"Capture cross-section (rough): {capture_cm2:.0e} cm^2")
print(f"Thermal release rate at 10 K: 10^{log_release(temperature)/np.log(10):.1f} 1/s")
print(f"Release matches 100 ms delay at: {T_limit:.1f} K")
print("verified")
```

It prints:

```
Gap, E_D, E_A (rough): 2.39, 0.055, 0.26 eV
Relative permittivity (rough): 9.7
Masses long., trans., hole (rough): 0.68, 0.25, 0.6 m_e
Density-of-states mass per valley: 0.349 m_e
Lattice constant (rough): 0.436 nm
Rate prefactor W0 (chosen): 1.0e+06 1/s
Donors, acceptors (chosen): 1e+17, 1e+16 cm^-3
Temperature: 10 K
Donor decay length a: 1.409 nm
Hole decay length: 0.494 nm
Coulomb constant C: 0.1484 eV nm
Energy scale 2C/a: 210.7 meV
Distant-pair limit E_inf: 2.0750 eV = 597.51 nm
Early-time plateau of spectral peak, r = 2a: 2.82 nm
t(ms)  ln(W0t)  x(n=4)  r(n=2)nm  r(n=4)nm  (a/2)ln(W0t)nm
  0.01   2.303   4.500    2.293    3.170    1.622
   0.1   4.605   5.782    3.595    4.073    3.244
     1   6.908   7.648    5.094    5.388    4.866
    10   9.210   9.739    6.656    6.861    6.488
   100  11.513  11.922    8.242    8.398    8.110
t(ms)  C/r(meV)  E_peak(eV)  wavelength(nm)  W*t at peak
  0.01   46.83   2.12183   584.33   0.111
   0.1   36.45   2.11145   587.20   0.308
     1   27.55   2.10255   589.68   0.477
    10   21.64   2.09664   591.35   0.589
   100   17.68   2.09268   592.47   0.664
t(ms)  shift(meV/decade)  FWHM(meV)  dx/dln(t)  Q(t)
  0.01    -8.63    45.72   0.360   0.994
   0.1   -10.45    22.46   0.720   0.976
     1    -7.26    11.38   0.875   0.935
    10    -4.77     6.58   0.933   0.865
   100    -3.28     4.20   0.959   0.765
Fastest shift per decade: x = 5.236, W0*t = 44.4, t = 0.0444 ms
Expansion L+4/L+8/L^2 at 1 ms: x = 7.654
Red shift 0.01 to 100 ms: 29.15 meV = 8.14 nm
Neglected effects:
Peak change at 1 ms, anisotropic valleys: -1.23 meV
Peak change at 1 ms, finite hole radius: 0.87 meV
Red shift 0.1 to 10 ms, model: 14.81 meV
  with anisotropic valleys: 14.72 meV
  with finite hole radius: 15.22 meV
Holtsmark field scale times r at 100 ms, if charges were independent: 0.91 meV
Van der Waals energy at 1 ms peak (rough): 0.019 meV
Mean spacing of lattice pair lines at 1 ms peak: 0.045 meV
Capture cross-section (rough): 1e-12 cm^2
Thermal release rate at 10 K: 10^-16.2 1/s
Release matches 100 ms delay at: 24.6 K
verified
```
